# Coverage by randomly placed circular islands that nucleate together: a numerical check

```python
"""
Coverage of a flat substrate by circular islands that all nucleate at t = 0.
Result under test: theta(t) = 1 - exp(-pi * N * v**2 * t**2)
  N      mean density of randomly (Poisson) placed nuclei, nm^-2
  v      constant speed of the island edge, nm/s
  t      time, s; the island radius is r = v*t
  theta  expected fraction of the substrate covered by at least one island
Random patterns in a periodic cell are compared with the derived formulas.
The example takes rough typical values for TiO2 growth from a vapour.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.spatial import cKDTree

rng = np.random.default_rng(7)

# Inputs of the example (rough typical values)
density_cm2 = 1.0e11
N = density_cm2 * 1e-14          # nm^-2
v = 0.1                          # nm/s
seed_radius = 1.0                # nm
nucleation_duration = 30.0       # s
minimum_spacing = 10.0           # nm
temperature = 550.0              # K
temperature_error = 5.0          # K
activation_energy = 0.8          # eV
pressure_mtorr = 1.0
oxide_density = 3.9              # g/cm^3
oxide_molar_mass = 79.87         # g/mol, TiO2
precursor_molar_mass = 284.22    # g/mol, Ti(OC3H7)4


def coverage(time, speed=v):
    return 1 - np.exp(-np.pi * N * speed**2 * time**2)


def time_to_reach(theta):
    return np.sqrt(-np.log(1 - theta) / (np.pi * N)) / v


def standard_error(samples):
    return np.std(samples, ddof=1) / np.sqrt(len(samples))


def assert_mean(samples, expected, largest_error):
    """Mean must agree within 4.5 standard errors, which must be small."""
    error = standard_error(samples)
    assert error < largest_error
    assert abs(np.mean(samples) - expected) < 4.5 * error


def periodic_distance(a, b, side):
    delta = a[:, None, :] - b[None, :, :]
    delta -= side * np.round(delta / side)
    return np.sqrt((delta**2).sum(axis=2))


t50, t90, t99 = (time_to_reach(x) for x in (0.5, 0.9, 0.99))
r50 = v * t50
tau = 1 / (v * np.sqrt(np.pi * N))

# Finite number of nuclei: five in a unit periodic square, probe at origin
few, disc_area, trials = 5, 0.15, 200000
points = rng.random((trials, few, 2))
points -= np.round(points)
all_outside = ((points**2).sum(axis=2) > disc_area / np.pi).all(axis=1)
few_simulated = all_outside.mean()
few_formula = (1 - disc_area)**few
few_exponential = np.exp(-few * disc_area)
assert abs(few_simulated - few_formula) < 0.005
assert abs(few_simulated - few_exponential) > 0.015

# Random patterns in a periodic cell, covered area measured on a fine grid
side, patterns = 300.0, 600
axis = (np.arange(60) + 0.5) * side / 60
grid = np.stack(np.meshgrid(axis, axis), axis=-1).reshape(-1, 2)
times = np.array([50.0, 100.0, 150.0, 200.0, 300.0, 400.0])
all_times = np.append(times, t50)
covered = np.zeros((patterns, len(all_times)))
edge_length = np.zeros(patterns)
angles = 2 * np.pi * (np.arange(12) + 0.5) / 12
circle = np.stack([np.cos(angles), np.sin(angles)], axis=1)
for k in range(patterns):
    centres = rng.random((rng.poisson(N * side**2), 2)) * side
    tree = cKDTree(centres, boxsize=side)
    distance, nearest = tree.query(grid)
    covered[k] = [(distance <= v * t).mean() for t in all_times]
    # Edge points of each island that lie in no other island
    edge = (centres[:, None, :] + r50 * circle).reshape(-1, 2) % side
    free_edge = tree.query(edge)[0] > r50 * (1 - 1e-9)
    edge_length[k] = 2 * np.pi * r50 * free_edge.sum() / 12 / side**2
    if k < 20:
        # The way from the nearest nucleus to a point is never blocked
        step = grid - centres[nearest]
        step -= side * np.round(step / side)
        for fraction in (0.3, 0.7):
            on_way = (centres[nearest] + fraction * step) % side
            assert np.array_equal(tree.query(on_way)[1], nearest)
for j, t in enumerate(all_times):
    assert_mean(covered[:, j], coverage(t), 0.003)

edge_formula = 2 * np.pi * N * r50 * np.exp(-np.pi * N * r50**2)
assert_mean(edge_length, edge_formula, 0.001)
rate50 = (coverage(t50 + 0.01) - coverage(t50 - 0.01)) / 0.02
assert abs(rate50 / (v * edge_length.mean()) - 1) < 0.03


# Scatter of the covered fraction between windows
def covariance_ring(d):
    lens = (2 * r50**2 * np.arccos(d / (2 * r50))
            - d / 2 * np.sqrt(max(4 * r50**2 - d**2, 0.0)))
    both_free = np.exp(-N * (2 * np.pi * r50**2 - lens))
    return 2 * np.pi * d * (both_free - np.exp(-2 * np.pi * N * r50**2))


covariance_area = quad(covariance_ring, 0, 2 * r50)[0]
scatter_formula = np.sqrt(covariance_area) / side
scatter_simulated = covered[:, -1].std(ddof=1)
assert abs(scatter_simulated / scatter_formula - 1) < 0.13
scatter_micron = np.sqrt(covariance_area) / 1000.0

# Fastest growth, located numerically from the coverage itself
best = minimize_scalar(
    lambda t: -(coverage(t + 0.01) - coverage(t - 0.01)) / 0.02,
    bounds=(1, 400), method="bounded")
t_peak = tau / np.sqrt(2)
assert abs(best.x - t_peak) < 0.1
assert abs(coverage(best.x) - (1 - np.exp(-0.5))) < 1e-3

# Nucleation spread over a finite duration, with attempts on covered ground
delayed = np.zeros(patterns)
attempts_on_covered = 0
for k in range(patterns):
    count = rng.poisson(N * side**2)
    centres = rng.random((count, 2)) * side
    births = rng.random(count) * nucleation_duration
    probes = rng.random((300, 2)) * side
    arrival = births + periodic_distance(probes, centres, side) / v
    first = arrival.min(axis=1)
    delayed[k] = (first <= t50).mean()
    between = periodic_distance(centres, centres, side) / v
    np.fill_diagonal(between, np.inf)
    phantom = (births[None, :] + between).min(axis=1) < births
    attempts_on_covered += phantom.sum()
    assert np.array_equal(arrival[:, ~phantom].min(axis=1), first)
assert attempts_on_covered > 0
delayed_extended = (np.pi * N * v**2
                    * (t50**3 - (t50 - nucleation_duration)**3)
                    / (3 * nucleation_duration))
theta_delayed = 1 - np.exp(-delayed_extended)
assert_mean(delayed, theta_delayed, 0.003)

# Nuclei that keep a minimum spacing: same density, no longer independent
spaced, spaced_early = [], []
early_radius = 0.49 * minimum_spacing
wanted = int(round(N * side**2))
for _ in range(100):
    centres = np.empty((0, 2))
    while len(centres) < wanted:
        trial = rng.random((1, 2)) * side
        if len(centres) == 0 or periodic_distance(
                trial, centres, side).min() >= minimum_spacing:
            centres = np.vstack([centres, trial])
    distance = cKDTree(centres, boxsize=side).query(grid)[0]
    spaced.append((distance <= r50).mean())
    spaced_early.append((distance <= early_radius).mean())
# Before any contact the covered fraction is the plain sum of disc areas
assert abs(np.mean(spaced_early) - np.pi * N * early_radius**2) < 0.0015
assert np.mean(spaced) - 0.5 > 4 * standard_error(spaced)

# Other neglected effects at the ideal half-coverage time
theta_seed = coverage(t50 + seed_radius / v)
theta_slow, theta_fast = coverage(t50, 0.9 * v), coverage(t50, 1.1 * v)
k_ev = const.k / const.e
speed_ratio = np.exp(activation_energy / k_ev
                     * (1 / temperature - 1 / (temperature + temperature_error)))
theta_hot = coverage(t50, speed_ratio * v)

# Supply of precursor molecules compared with the need of the moving edge
pressure = pressure_mtorr * 1e-3 * const.torr
mass = precursor_molar_mass * 1e-3 / const.N_A
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * temperature)
thermal = np.sqrt(const.k * temperature / mass)
mean_inward = thermal * quad(
    lambda u: u * np.exp(-u**2 / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
flux_kinetic = pressure / (const.k * temperature) * mean_inward
assert abs(flux / flux_kinetic - 1) < 1e-6
flux_nm = flux * 1e-18
units_nm3 = oxide_density / oxide_molar_mass * const.N_A * 1e-21
reaction_probability = v * units_nm3 / flux_nm
assert reaction_probability < 0.05

print(f"Nucleus density N: {density_cm2:.1e} cm^-2 = {N:.1e} nm^-2")
print(f"Edge speed v: {v:.2f} nm/s")
print(f"Time constant tau: {tau:.1f} s")
print("Time (s), extended coverage, theta formula, theta simulated:")
for j, t in enumerate(times):
    print(f"  {t:.0f}  {np.pi * N * v**2 * t**2:.4f}  {coverage(t):.4f}"
          f"  {covered[:, j].mean():.4f}")
print(f"Patterns simulated: {patterns}, cell side: {side:.0f} nm")
print(f"Time to 50% coverage: {t50:.1f} s = {t50 / 60:.2f} min")
print(f"Time to 90% coverage: {t90:.1f} s")
print(f"Time to 99% coverage: {t99:.1f} s = {t99 / 60:.2f} min")
print(f"Island radius at 50%: {r50:.2f} nm, at 99%: {v * t99:.2f} nm")
print(f"Fastest growth at: {t_peak:.1f} s, theta {coverage(t_peak):.4f}")
print(f"Largest rate dtheta/dt: {-best.fun:.5f} s^-1")
print(f"Free edge at 50%, formula: {edge_formula:.5f} nm^-1")
print(f"Free edge at 50%, simulated: {edge_length.mean():.5f} nm^-1")
print(f"Five nuclei, disc area fraction each: {disc_area:.2f}")
print(f"  free fraction simulated: {few_simulated:.4f}")
print(f"  finite-number formula: {few_formula:.4f}")
print(f"  exponential: {few_exponential:.4f}")
print(f"Scatter of theta at 50%, 300 nm cell, formula: {scatter_formula:.4f}")
print(f"  simulated: {scatter_simulated:.4f}")
print(f"  estimate for a 1000 nm window: {scatter_micron:.4f}")
print("Neglected effects, theta at the ideal 50% time:")
print(f"  seed radius {seed_radius:.1f} nm: {theta_seed:.4f}")
print(f"  nucleation over {nucleation_duration:.0f} s, formula:"
      f" {theta_delayed:.4f}, simulated: {delayed.mean():.4f}")
print(f"  minimum spacing {minimum_spacing:.0f} nm, simulated:"
      f" {np.mean(spaced):.4f} +- {standard_error(spaced):.4f}")
print(f"  speed 10% low: {theta_slow:.4f}, 10% high: {theta_fast:.4f}")
print(f"  {temperature_error:.0f} K too hot: {theta_hot:.4f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Activation energy of edge speed: {activation_energy:.2f} eV")
print(f"Speed ratio for the temperature error: {speed_ratio:.4f}")
print(f"Precursor pressure: {pressure_mtorr:.1f} mTorr")
print(f"TiO2 mass density: {oxide_density:.1f} g/cm^3")
print(f"Molar masses, TiO2: {oxide_molar_mass:.2f} g/mol,"
      f" precursor: {precursor_molar_mass:.2f} g/mol")
print(f"Precursor arrival rate: {flux_nm:.1f} nm^-2 s^-1")
print(f"TiO2 units per volume: {units_nm3:.2f} nm^-3")
print(f"TiO2 units needed by the edge: {v * units_nm3:.3f} nm^-2 s^-1")
print(f"Reaction probability needed: {reaction_probability:.5f}")
print("all good")
```

Output:

```
Nucleus density N: 1.0e+11 cm^-2 = 1.0e-03 nm^-2
Edge speed v: 0.10 nm/s
Time constant tau: 178.4 s
Time (s), extended coverage, theta formula, theta simulated:
  50  0.0785  0.0755  0.0759
  100  0.3142  0.2696  0.2706
  150  0.7069  0.5068  0.5079
  200  1.2566  0.7154  0.7163
  300  2.8274  0.9408  0.9409
  400  5.0265  0.9934  0.9934
Patterns simulated: 600, cell side: 300 nm
Time to 50% coverage: 148.5 s = 2.48 min
Time to 90% coverage: 270.7 s
Time to 99% coverage: 382.9 s = 6.38 min
Island radius at 50%: 14.85 nm, at 99%: 38.29 nm
Fastest growth at: 126.2 s, theta 0.3935
Largest rate dtheta/dt: 0.00481 s^-1
Free edge at 50%, formula: 0.04666 nm^-1
Free edge at 50%, simulated: 0.04669 nm^-1
Five nuclei, disc area fraction each: 0.15
  free fraction simulated: 0.4432
  finite-number formula: 0.4437
  exponential: 0.4724
Scatter of theta at 50%, 300 nm cell, formula: 0.0397
  simulated: 0.0411
  estimate for a 1000 nm window: 0.0119
Neglected effects, theta at the ideal 50% time:
  seed radius 1.0 nm: 0.5460
  nucleation over 30 s, formula: 0.4303, simulated: 0.4285
  minimum spacing 10 nm, simulated: 0.5459 +- 0.0011
  speed 10% low: 0.4296, 10% high: 0.5677
  5 K too hot: 0.6092
Temperature: 550 K
Activation energy of edge speed: 0.80 eV
Speed ratio for the temperature error: 1.1642
Precursor pressure: 1.0 mTorr
TiO2 mass density: 3.9 g/cm^3
Molar masses, TiO2: 79.87 g/mol, precursor: 284.22 g/mol
Precursor arrival rate: 888.5 nm^-2 s^-1
TiO2 units per volume: 29.41 nm^-3
TiO2 units needed by the edge: 2.941 nm^-2 s^-1
Reaction probability needed: 0.00331
all good
```
